**Domain-wall creep from elastic-line scaling**

For an elastic wall with roughness $u\sim L^\zeta$ and barriers that scale like its energy fluctuations, the creep exponent is $\mu=(2\zeta-1)/(2-\zeta)$, which equals $1/4$ at $\zeta=2/3$. Here $L$ is the segment length, $u$ the wall displacement, and the barrier grows as $B^{-\mu}$ at small drive field $B$. The program asserts the free-energy equation and the stationarity of Gaussian slopes symbolically. It finds ground states of lattice lines in random potentials and asserts that their roughness, area, energy and barrier-bound exponents agree with the scaling values within stated tolerances. The measured energy and area exponents give $\mu=0.240$; the barrier-bound exponent is 0.376, somewhat above one third. The program also asserts the wall energy, the pinning scales and the closed forms for the nucleus against quadrature, root finding and numerical maximisation. For a film with rough Pt/Co/Pt-like parameters, the scaling estimate of the barrier falls from 298 meV at 0.5 mT to 167 meV at 5 mT. This estimate drops shape factors of order one, and it takes the disorder range and the wall-energy spread as effective values, already averaged over the wall width.

## Check in Python

```python
"""
Creep of a field-driven domain wall in a thin film with random-bond disorder.

Result under test: an elastic line with roughness u ~ L**zeta, zeta = 2/3,
moves by activation over barriers that grow as B**(-mu) at small field B, with
    mu = (2*zeta - 1)/(2 - zeta) = 1/4.

Symbols: L segment length, u wall displacement, B = mu0*H drive field,
sigma wall energy per area, eps = sigma*thickness line tension,
xi disorder range and spread relative rms wall energy, both as effective values
already averaged over the wall width,
L_c, U_c, B_c pinning length, pinning energy and depinning field scale.
The lattice part finds exact ground states of lines with energy
sum [ (1/2)*(step)**2 + V ], steps -1, 0, 1 and V independent, uniform with unit variance,
except in the middle column, where V = 0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- 1. free-energy equation of the line, checked symbolically ----------
x, u = sp.symbols("x u", real=True)
T, eps_s = sp.symbols("T epsilon", positive=True)
Z = sp.Function("Z")(x, u)
V = sp.Function("V")(x, u)
F = -T * sp.log(Z)
Z_x = T / (2 * eps_s) * sp.diff(Z, u, 2) - V * Z / T
left = sp.diff(F, x).subs(sp.Derivative(Z, x), Z_x)
right = (T / (2 * eps_s) * sp.diff(F, u, 2)
         - sp.diff(F, u) ** 2 / (2 * eps_s) + V)
assert sp.simplify(left - right) == 0

# ---------- 2. independent Gaussian slopes are stationary (ring of sites) ------
nu, Gam, lam = sp.symbols("nu Gamma lambda", positive=True)
n_ring = 5
s = sp.symbols("s0:%d" % n_ring, real=True)


def square_term(i):
    a, b = s[i % n_ring], s[(i + 1) % n_ring]
    return (a * a + a * b + b * b) / 3


log_P = -nu / Gam * sum(q * q for q in s)     # slope variance Gamma/(2 nu)
grad = [sp.diff(log_P, q) for q in s]
flow = 0                                      # (dP/dt)/P, Fokker-Planck equation
for i in range(n_ring):
    drift = (nu * (s[(i + 1) % n_ring] - 2 * s[i] + s[i - 1])
             - lam * (square_term(i) - square_term(i - 1)))
    flow -= sp.diff(drift, s[i]) + drift * grad[i]
    for j, c in ((i, 2), ((i + 1) % n_ring, -1), ((i - 1) % n_ring, -1)):
        flow += Gam / 2 * c * (sp.diff(grad[i], s[j]) + grad[i] * grad[j])
assert sp.expand(flow) == 0

# ---------- 3. exact ground states of lattice lines with both ends fixed -------
rng = np.random.default_rng(20)
W = 180                                       # window |u| <= W
sites = np.arange(-W, W + 1)
sites32 = sites.astype(np.float32)
half_lengths = [64, 128, 256, 512]
lengths = np.array([2 * h for h in half_lengths])
n_chunks, pairs = 8, 125
records = {h: [] for h in half_lengths}
end_profiles = []
step_cost = np.float32(0.5)
for _ in range(n_chunks):
    E = np.full((2 * pairs, 2 * W + 1), np.inf, dtype=np.float32)
    E[:, W] = 0.0
    area = np.zeros_like(E)
    noise = np.empty_like(E)
    for t in range(1, half_lengths[-1] + 1):
        best, new_area = E.copy(), area.copy()
        trial = E[:, :-1] + step_cost
        np.copyto(new_area[:, 1:], area[:, :-1], where=trial < best[:, 1:])
        np.minimum(best[:, 1:], trial, out=best[:, 1:])
        trial = E[:, 1:] + step_cost
        np.copyto(new_area[:, :-1], area[:, 1:], where=trial < best[:, :-1])
        np.minimum(best[:, :-1], trial, out=best[:, :-1])
        if t in records:
            # join two independent halves at a middle column without disorder
            E_mid = (best[:pairs] + best[pairs:]).astype(float)
            A_mid = new_area[:pairs] + new_area[pairs:] + sites32
            k = np.argmin(E_mid, axis=1)
            rows = np.arange(pairs)
            advance = int(round(0.5 * (2 * t) ** (2 / 3)))
            col = np.arange(2 * W + 1)[None, :]
            on_way = (col >= k[:, None]) & (col <= k[:, None] + advance)
            top = np.where(on_way, E_mid, -np.inf).max(axis=1)
            records[t].append(np.column_stack(
                [sites[k], A_mid[rows, k], E_mid[rows, k], top - E_mid[rows, k]]))
            if t == half_lengths[-1]:
                end_profiles.append(best[:, W - 32:W + 33].astype(float))
        rng.random(out=noise, dtype=np.float32)
        noise *= np.float32(np.sqrt(12.0))
        best += noise
        new_area += sites32
        E, area = best, new_area

table = []
for h in half_lengths:
    d = np.vstack(records[h])
    table.append([np.sqrt(np.mean(d[:, 0] ** 2)), np.sqrt(np.mean(d[:, 1] ** 2)),
                  np.std(d[:, 2]), np.mean(d[:, 3])])
table = np.array(table)


def exponents(part):
    return [np.polyfit(np.log(lengths[part]), np.log(table[part, c]), 1)[0]
            for c in range(4)]


zeta_m, area_m, energy_m, barrier_m = exponents(slice(None))


def creep_from(e_exp, a_exp):
    """Exponent of max over L of (L**e_exp - B*L**a_exp)."""
    return e_exp / (a_exp - e_exp)


mu_m = creep_from(energy_m, area_m)
short, longer = exponents(slice(0, 3)), exponents(slice(1, 4))
mu_short = creep_from(short[2], short[1])
mu_long = creep_from(longer[2], longer[1])
# tolerances: about 0.015 sampling error per exponent plus finite-length shifts
assert abs(zeta_m - 2 / 3) < 0.05
assert abs(energy_m - 1 / 3) < 0.05
assert abs(area_m - 5 / 3) < 0.05
assert abs(energy_m - (2 * zeta_m - 1)) < 0.08
assert abs(mu_m - 1 / 4) < 0.06
# the barrier bound fits a*L**(1/3) + c with c near -1.9, which raises its exponent
assert abs(barrier_m - 1 / 3) < 0.08

# energy differences between end points: a random walk has variance linear in distance
prof = np.vstack(end_profiles)
dist = np.array([8, 16, 32])
var_E = np.array([np.var(prof[:, r:] - prof[:, :-r], axis=0).mean() for r in dist])
walk_m = np.polyfit(np.log(dist), np.log(var_E), 1)[0]
# wide limits: lattice spacing below and saturation above bound the linear range
assert 0.7 < walk_m < 1.3

# ---------- 4. film in the regime of ultrathin Pt/Co/Pt, rough typical values --
A_ex, K_eff, M_s = 15e-12, 0.4e6, 1.0e6       # J/m, J/m3, A/m
thick, xi, spread, temp = 0.6e-9, 15e-9, 0.20, 300.0
kT = const.k * temp
width = np.sqrt(A_ex / K_eff)
sigma = 4 * np.sqrt(A_ex * K_eff)


def wall_density(pos):                        # angle = 2*atan(exp(pos/width))
    sech = 1 / np.cosh(pos / width)
    return A_ex * (sech / width) ** 2 + K_eff * sech ** 2


sigma_num = 2 * width * quad(lambda y: wall_density(y * width), 0, 30)[0]
assert abs(sigma_num / sigma - 1) < 1e-7

eps = sigma * thick


def balance(log_L):                           # elastic against random energy
    L = np.exp(log_L)
    grain_energy = spread * sigma * thick * xi
    return np.log(eps * xi ** 2 / L) - np.log(grain_energy * np.sqrt(L / xi))


L_c = np.exp(brentq(balance, np.log(1e-10), np.log(1e-4), xtol=1e-13))
U_c = eps * xi ** 2 / L_c
B_c = U_c / (2 * M_s * thick * xi * L_c)
assert abs(L_c / (xi * spread ** (-2 / 3)) - 1) < 1e-9
assert abs(U_c / (eps * xi * spread ** (2 / 3)) - 1) < 1e-9
assert abs(B_c / (sigma * spread ** (4 / 3) / (2 * M_s * xi)) - 1) < 1e-9


def nucleus(B, zeta=2 / 3):
    """Length and energy at the top of elastic cost minus Zeeman gain."""
    def minus_energy(log_l):
        L = L_c * np.exp(log_l)
        disp = xi * (L / L_c) ** zeta
        return -(eps * disp ** 2 / L - 2 * M_s * B * thick * disp * L) / U_c
    r = minimize_scalar(minus_energy, bounds=(-3, 14), method="bounded",
                        options={"xatol": 1e-10, "maxiter": 1000})
    return L_c * np.exp(r.x), -r.fun * U_c


fields = np.array([0.5e-3, 1e-3, 2e-3, 5e-3])
found = np.array([nucleus(B) for B in fields])
L_opt, E_opt = found[:, 0], found[:, 1]
h = fields / B_c
assert np.allclose(L_opt, L_c * (5 * h) ** -0.75, rtol=1e-5, atol=0)
assert np.allclose(E_opt, 0.8 * U_c * (5 * h) ** -0.25, rtol=1e-8, atol=0)
assert np.all(L_opt > L_c) and np.all(h < 0.2)

mu_by_zeta = {}
for name, z in (("3/5", 0.6), ("2/3", 2 / 3), ("1", 1.0)):
    e = np.array([nucleus(B, z)[1] for B in fields])
    mu_by_zeta[name] = -np.polyfit(np.log(fields), np.log(e), 1)[0]
    assert abs(mu_by_zeta[name] - (2 * z - 1) / (2 - z)) < 1e-6

# local slope of ln v against ln B by finite difference at 1 mT
dlog = 1e-3
slope_num = -(nucleus(1e-3 * np.exp(dlog))[1]
              - nucleus(1e-3 * np.exp(-dlog))[1]) / (2 * dlog * kT)
assert abs(slope_num / (E_opt[1] / (4 * kT)) - 1) < 1e-4

ln_v_ratio = (E_opt[0] - E_opt[-1]) / kT
hop = xi * (L_opt / L_c) ** (2 / 3)

# sizes of neglected effects
dipolar = const.mu_0 * M_s ** 2 * thick ** 2 / np.pi * np.log(L_opt[0] / width) / eps
slope_c = xi / L_c
slope_error = (slope_c ** 2 / 2) / (np.sqrt(1 + slope_c ** 2) - 1) - 1

# ---------- 5. output ----------------------------------------------------------
nm, meV = 1e-9, 1e-3 * const.e
print("LATTICE LINES, samples per length:", n_chunks * pairs)
print("length | rms midpoint | rms area | energy std | barrier bound")
for L, row in zip(lengths, table):
    print(f"{L:5d} | {row[0]:.2f} | {row[1]:.0f} | {row[2]:.3f} | {row[3]:.3f}")
print(f"roughness exponent: {zeta_m:.3f}")
print(f"swept-area exponent: {area_m:.3f}")
print(f"energy-fluctuation exponent: {energy_m:.3f}")
print(f"barrier-bound exponent: {barrier_m:.3f}")
print(f"end-point energy variance exponent: {walk_m:.3f}")
print(f"creep exponent from measured exponents: {mu_m:.3f}")
print(f"  same, three shorter lengths: {mu_short:.3f}")
print(f"  same, three longer lengths: {mu_long:.3f}")
print(f"  longer minus shorter: {mu_long - mu_short:+.3f}")
print("NUCLEUS MAXIMISATION, creep exponent by roughness")
for name, m in mu_by_zeta.items():
    print(f"  zeta = {name}: mu = {m:.4f}")
print("FILM INPUTS (rough typical values)")
print(f"exchange stiffness: {A_ex * 1e12:.0f} pJ/m")
print(f"effective anisotropy: {K_eff * 1e-6:.1f} MJ/m3")
print(f"saturation magnetisation: {M_s * 1e-6:.1f} MA/m")
print(f"thickness: {thick / nm:.1f} nm; disorder range: {xi / nm:.0f} nm")
print(f"relative wall-energy spread: {spread:.2f}")
print(f"temperature: {temp:.0f} K; kT: {kT / meV:.2f} meV")
print("FILM RESULTS")
print(f"wall width parameter: {width / nm:.2f} nm")
print(f"wall energy: {sigma * 1e3:.2f} mJ/m2")
print(f"line tension: {eps * 1e12:.2f} pJ/m")
print(f"pinning length L_c: {L_c / nm:.1f} nm")
print(f"pinning energy U_c: {U_c / meV:.1f} meV = {U_c / kT:.2f} kT")
print(f"depinning scale B_c: {B_c * 1e3:.1f} mT; B_c/5: {B_c * 200:.2f} mT")
print("field mT | nucleus nm | hop nm | barrier meV | barrier/kT")
for B, L, d, e in zip(fields, L_opt, hop, E_opt):
    print(f"{B * 1e3:.1f} | {L / nm:.1f} | {d / nm:.1f} | {e / meV:.1f} | {e / kT:.2f}")
print(f"d ln v / d ln B at 1 mT: {slope_num:.2f}")
print(f"ln[v(5 mT)/v(0.5 mT)]: {ln_v_ratio:.2f}")
print(f"v(5 mT)/v(0.5 mT): {np.exp(ln_v_ratio):.1f}")
print("NEGLECTED EFFECTS")
print(f"straight-wall dipolar energy / line tension at 0.5 mT: {100 * dipolar:.1f} %")
print(f"mean slope xi/L_c: {slope_c:.3f}; elastic energy error at this slope: {100 * slope_error:.1f} %")
print(f"thermal smearing kT/U_c: {kT / U_c:.3f}")
print(f"thickness/L_c: {thick / L_c:.4f}")
print(f"ln of hop-length ratio, 0.5 to 5 mT: {np.log(hop[0] / hop[-1]):.2f}")
print("all assertions hold")
```

Running it gives:

```
LATTICE LINES, samples per length: 1000
length | rms midpoint | rms area | energy std | barrier bound
  128 | 8.11 | 634 | 4.106 | 9.687
  256 | 11.95 | 1930 | 5.230 | 12.539
  512 | 19.52 | 6212 | 6.245 | 16.283
 1024 | 30.98 | 19804 | 8.113 | 21.157
roughness exponent: 0.651
swept-area exponent: 1.658
energy-fluctuation exponent: 0.320
barrier-bound exponent: 0.376
end-point energy variance exponent: 0.783
creep exponent from measured exponents: 0.240
  same, three shorter lengths: 0.225
  same, three longer lengths: 0.232
  longer minus shorter: +0.007
NUCLEUS MAXIMISATION, creep exponent by roughness
  zeta = 3/5: mu = 0.1429
  zeta = 2/3: mu = 0.2500
  zeta = 1: mu = 1.0000
FILM INPUTS (rough typical values)
exchange stiffness: 15 pJ/m
effective anisotropy: 0.4 MJ/m3
saturation magnetisation: 1.0 MA/m
thickness: 0.6 nm; disorder range: 15 nm
relative wall-energy spread: 0.20
temperature: 300 K; kT: 25.85 meV
FILM RESULTS
wall width parameter: 6.12 nm
wall energy: 9.80 mJ/m2
line tension: 5.88 pJ/m
pinning length L_c: 43.9 nm
pinning energy U_c: 188.2 meV = 7.28 kT
depinning scale B_c: 38.2 mT; B_c/5: 7.64 mT
field mT | nucleus nm | hop nm | barrier meV | barrier/kT
0.5 | 339.0 | 58.6 | 297.7 | 11.52
1.0 | 201.6 | 41.5 | 250.4 | 9.68
2.0 | 119.8 | 29.3 | 210.5 | 8.14
5.0 | 60.3 | 18.5 | 167.4 | 6.48
d ln v / d ln B at 1 mT: 2.42
ln[v(5 mT)/v(0.5 mT)]: 5.04
v(5 mT)/v(0.5 mT): 154.5
NEGLECTED EFFECTS
straight-wall dipolar energy / line tension at 0.5 mT: 9.8 %
mean slope xi/L_c: 0.342; elastic energy error at this slope: 2.8 %
thermal smearing kT/U_c: 0.137
thickness/L_c: 0.0137
ln of hop-length ratio, 0.5 to 5 mT: 1.15
all assertions hold
```
